# Total Spin Current Can Exceed Charge Current Below Unit Spin Hall Angle: test program

```python
"""Total spin current from a spin Hall film compared with its charge current.

Result under test (Gaussian units):
  I_s/I_c = theta*(L/d)*eta/(1 + theta^2*q)
  eta = r(cosh u - 1)/(sinh u + r cosh u)
  q   = [2(cosh u - 1) + r sinh u]/[u(sinh u + r cosh u)]
theta: spin Hall angle; L: magnet length along the charge current;
d: film thickness; lam: spin diffusion length; u = d/lam;
sigma: conductivity; g: interface spin conductance per area;
r = g*lam/sigma. I_s is in charge units (up minus down current).
Numerical solvers use lengths in lam, E = 1 and sigma = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_bvp
from scipy.optimize import minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def eta_formula(u, r):
    return r * (np.cosh(u) - 1) / (np.sinh(u) + r * np.cosh(u))


def q_formula(u, r):
    top = 2 * (np.cosh(u) - 1) + r * np.sinh(u)
    return top / (u * (np.sinh(u) + r * np.cosh(u)))


def gain_formula(theta, u, r, length):
    """Current ratio; length is L/lam."""
    back = 1 + theta**2 * q_formula(u, r)
    return theta * length / u * eta_formula(u, r) / back


def load_fraction_formula(theta, u, r):
    back = 1 + theta**2 * q_formula(u, r)
    return theta**2 * eta_formula(u, r)**2 / (r * u * back)


def two_channels(theta, u, r):
    """Solve separate up and down transport across the film."""
    def slopes(z, y):
        pot_up, pot_dn, j_up, j_dn = y
        flip = (pot_up - pot_dn) / 4
        return np.vstack((theta - 2 * j_up, -theta - 2 * j_dn,
                          -flip, flip))

    def ends(bottom, top):
        return np.array([bottom[2], bottom[3], bottom[0] + bottom[1],
                         top[2] - r * (top[0] - top[1]) / 4])

    mesh = np.linspace(0, u, 41)
    sol = solve_bvp(slopes, ends, mesh, np.zeros((4, mesh.size)),
                    tol=1e-8, max_nodes=20000)
    assert sol.success, sol.message
    z = np.linspace(0, u, 4001)
    pot_up, pot_dn, j_up, j_dn = sol.sol(z)
    slope_up = theta - 2 * j_up
    slope_dn = -theta - 2 * j_dn
    spin_pot = (pot_up - pot_dn) / 2
    j_x = (1 + theta * slope_up) / 2 + (1 - theta * slope_dn) / 2
    joule = 1 + (slope_up**2 + slope_dn**2) / 2
    return {
        "spin": j_up[-1] - j_dn[-1],
        "charge": simpson(j_x, x=z),
        "joule": simpson(joule, x=z),
        "flip": simpson(spin_pot**2, x=z),
        "load": r * spin_pot[-1]**2,
        "supplied": simpson(np.maximum(-spin_pot, 0), x=z),
        "returned": simpson(np.maximum(spin_pot, 0), x=z),
        "v_bottom": spin_pot[0],
        "v_top": spin_pot[-1],
    }


def collected_2d(length, u, r, hx=0.1, nz=40, margin=8):
    """Collected spin current / theta for a magnet on part of a film."""
    hz = u / nz
    covered = round(length / hx)
    side = round(margin / hx)
    nx = covered + 2 * side

    def closed_laplacian(n, h):
        main = np.full(n, 2.0)
        main[0] = main[-1] = 1.0
        off = -np.ones(n - 1)
        return diags([off, main, off], [-1, 0, 1]) / h**2

    mask = np.zeros(nx)
    mask[side:side + covered] = 1
    # Eliminate the face potential between half a cell and the sink.
    offset = r / (r + 2 / hz)
    slope = (2 * r / hz) / (r + 2 / hz)
    sink = np.zeros((nx, nz))
    sink[:, -1] = mask * slope / hz
    source = np.zeros((nx, nz))
    source[:, 0] = -1 / hz
    source[:, -1] = (1 - mask * offset) / hz
    matrix = (kron(closed_laplacian(nx, hx), identity(nz))
              + kron(identity(nx), closed_laplacian(nz, hz))
              + identity(nx * nz) + diags(sink.ravel()))
    pot = spsolve(matrix.tocsc(), source.ravel()).reshape(nx, nz)
    return hx * np.sum(mask * (offset + slope * pot[:, -1]))


# Closed formulas against the two-channel boundary-value solution.
worst = 0.0
for theta_t, u_t, r_t in [(0.05, 0.4, 2.0), (0.2, 2.0, 0.5),
                          (0.5, 1.2, 5.0), (0.9, 4.0, 1.0)]:
    num = two_channels(theta_t, u_t, r_t)
    pairs = [
        (num["spin"], theta_t * eta_formula(u_t, r_t)),
        (num["charge"], u_t * (1 + theta_t**2 * q_formula(u_t, r_t))),
        (30 * num["spin"] / num["charge"],
         gain_formula(theta_t, u_t, r_t, 30)),
        (num["load"] / num["charge"],
         load_fraction_formula(theta_t, u_t, r_t)),
        (num["supplied"] - num["returned"], num["spin"]),
        (num["joule"] + num["flip"] + num["load"], num["charge"]),
    ]
    for left, right in pairs:
        error = abs(left / right - 1)
        worst = max(worst, error)
        assert error < 2e-5, (theta_t, u_t, r_t, left, right)
    assert 0 < num["load"] < num["charge"]

# Round model parameters in Gaussian units.
nm = 1e-7
theta = 0.2
lam, d, w, L = 2 * nm, 4 * nm, 50 * nm, 200 * nm
L_short = 40 * nm
sigma = 4e16
g = 1e23
I_c = 3e5
u, r = d / lam, g * lam / sigma
stat_per_amp = 10 * const.c
e_stat = const.e * stat_per_amp
hbar_cgs = const.hbar * 1e7

num = two_channels(theta, u, r)
eta, q = eta_formula(u, r), q_formula(u, r)
back = 1 + theta**2 * q
gain = gain_formula(theta, u, r, L / lam)
gain_short = gain_formula(theta, u, r, L_short / lam)
density_ratio = num["spin"] / (num["charge"] / u)
L_equal = d * back / (theta * eta)
I_s = gain * I_c
field = I_c / (w * d * sigma * back)
power_in = I_c * field * L
power_load = power_in * load_fraction_formula(theta, u, r)
assert density_ratio < theta < 1 < gain
assert gain_short < 1
assert num["v_bottom"] < 0 < num["v_top"]

# Area scaling and edge contribution from two-dimensional diffusion.
c10, c20, c100 = [collected_2d(x, u, r) for x in (10, 20, 100)]
rate_2d = (c20 - c10) / 10
edge_length = (c10 - 10 * rate_2d) / rate_2d
assert abs(rate_2d / eta - 1) < 3e-3  # finite-grid error
assert abs(c100 / (rate_2d * (100 + edge_length)) - 1) < 1e-4
assert 0 < edge_length < 2

# Thickness dependence at fixed magnet length and charge current.
best = minimize_scalar(lambda x: -gain_formula(theta, x, r, L / lam),
                       bounds=(0.05, 10), method="bounded",
                       options={"xatol": 1e-8})


def numerical_gain(thickness):
    out = two_channels(theta, thickness, r)
    return (L / lam) * out["spin"] / out["charge"]


gain_best = numerical_gain(best.x)
assert gain_best > numerical_gain(best.x - 0.3)
assert gain_best > numerical_gain(best.x + 0.3)
thin_rows = []
for d_nm in (0.1, 0.5, 1.0, 4.0, 10.0):
    thin_rows.append((d_nm, theta * L / (d_nm * nm),
                      numerical_gain(d_nm * nm / lam)))
assert thin_rows[0][2] < thin_rows[1][2] < thin_rows[2][2]
thin_u = 0.01
thin_limit = theta * (L / lam) * thin_u / (2 * (1 + theta**2))
assert abs(numerical_gain(thin_u) / thin_limit - 1) < 0.04

# Perfect sink, small spin Hall angle.
ideal = minimize_scalar(lambda x: -(1 - 1 / np.cosh(x)) / x,
                        bounds=(0.1, 8), method="bounded",
                        options={"xatol": 1e-8})
strong = two_channels(0.01, ideal.x, 1e4)
assert abs(strong["spin"] / strong["charge"] / 0.01
           / (-ideal.fun) - 1) < 1e-3

print(f"Spin Hall angle theta: {theta:.2f}")
print(f"Spin diffusion length: {lam/nm:.1f} nm")
print(f"Film thickness d: {d/nm:.1f} nm")
print(f"Film width w: {w/nm:.1f} nm")
print(f"Magnet length L: {L/nm:.1f} nm")
print(f"Conductivity sigma: {sigma:.3e} s^-1")
print(f"Interface conductance g: {g:.3e} cm^-1 s^-1")
print(f"Charge current I_c: {I_c:.4e} statA")
print(f"Charge current converted: {I_c/stat_per_amp*1e6:.2f} microA")
print(f"Charge cross-section w*d: {w*d/nm**2:.1f} nm^2")
print(f"Spin cross-section w*L: {w*L/nm**2:.1f} nm^2")
print(f"Area ratio L/d: {L/d:.2f}")
print(f"u = d/lam: {u:.3f}")
print(f"r = g*lam/sigma: {r:.3f}")
print(f"Transmission factor eta: {eta:.5f}")
print(f"Inverse spin Hall factor q: {q:.5f}")
print(f"Charge correction 1+theta^2*q: {back:.5f}")
print(f"Spin/charge density ratio at magnet: {density_ratio:.5f}")
print(f"Bare estimate theta*L/d: {theta*L/d:.4f}")
print(f"True current ratio I_s/I_c: {gain:.4f}")
print(f"Numerical two-channel ratio: {numerical_gain(u):.4f}")
print(f"Length for I_s = I_c: {L_equal/nm:.2f} nm")
print(f"Ratio for {L_short/nm:.0f} nm magnet: {gain_short:.4f}")
print(f"Spin current I_s: {I_s:.4e} statA")
print(f"Spin current converted: {I_s/stat_per_amp*1e6:.2f} microA")
print(f"Angular momentum rate: {hbar_cgs*I_s/(2*e_stat):.4e} erg")
print(f"Net flips per transmitted electron: {gain/2:.4f}")
print(f"Lattice supply / output: {num['supplied']/num['spin']:.4f}")
print(f"Lattice return / output: {num['returned']/num['spin']:.4f}")
print(f"V/(E*lam) at bottom: {num['v_bottom']:.5f}")
print(f"V/(E*lam) at top: {num['v_top']:.5f}")
print(f"Electric field E: {field:.4e} statV/cm")
print(f"Input power under magnet: {power_in:.4e} erg/s")
print(f"Power to spin load: {power_load:.4e} erg/s")
print(f"Load power fraction: {power_load/power_in:.5f}")
print(f"2D collection rate / theta: {rate_2d:.5f}")
print(f"2D extra effective length, both edges: {edge_length*lam/nm:.3f} nm")
for d_nm, bare, true in thin_rows:
    print(f"d={d_nm:.1f} nm: bare ratio {bare:.3f}, true {true:.4f}")
print(f"Best thickness for this interface: {best.x*lam/nm:.3f} nm")
print(f"Current ratio at best thickness: {gain_best:.4f}")
print(f"Perfect sink, small theta: best d/lam {ideal.x:.4f}")
print(f"Perfect sink: max ratio/(theta*L/lam) {-ideal.fun:.5f}")
print(f"Largest relative error, channel tests: {worst:.1e}")
print("success")
```

Running it gives:

```
Spin Hall angle theta: 0.20
Spin diffusion length: 2.0 nm
Film thickness d: 4.0 nm
Film width w: 50.0 nm
Magnet length L: 200.0 nm
Conductivity sigma: 4.000e+16 s^-1
Interface conductance g: 1.000e+23 cm^-1 s^-1
Charge current I_c: 3.0000e+05 statA
Charge current converted: 100.07 microA
Charge cross-section w*d: 200.0 nm^2
Spin cross-section w*L: 10000.0 nm^2
Area ratio L/d: 50.00
u = d/lam: 2.000
r = g*lam/sigma: 0.500
Transmission factor eta: 0.25075
Inverse spin Hall factor q: 0.66611
Charge correction 1+theta^2*q: 1.02664
Spin/charge density ratio at magnet: 0.04885
Bare estimate theta*L/d: 10.0000
True current ratio I_s/I_c: 2.4424
Numerical two-channel ratio: 2.4424
Length for I_s = I_c: 81.89 nm
Ratio for 40 nm magnet: 0.4885
Spin current I_s: 7.3271e+05 statA
Spin current converted: 244.41 microA
Angular momentum rate: 8.0436e-13 erg
Net flips per transmitted electron: 1.2212
Lattice supply / output: 1.7680
Lattice return / output: 0.7680
V/(E*lam) at bottom: -0.16615
V/(E*lam) at top: 0.10030
Electric field E: 3.6527e+00 statV/cm
Input power under magnet: 2.1916e+01 erg/s
Power to spin load: 5.3687e-02 erg/s
Load power fraction: 0.00245
2D collection rate / theta: 0.25078
2D extra effective length, both edges: 0.499 nm
d=0.1 nm: bare ratio 400.000, true 0.4367
d=0.5 nm: bare ratio 80.000, true 1.5734
d=1.0 nm: bare ratio 40.000, true 2.2665
d=4.0 nm: bare ratio 10.000, true 2.4424
d=10.0 nm: bare ratio 4.000, true 1.2983
Best thickness for this interface: 2.281 nm
Current ratio at best thickness: 2.7108
Perfect sink, small theta: best d/lam 1.5055
Perfect sink: max ratio/(theta*L/lam) 0.38327
Largest relative error, channel tests: 3.4e-10
success
```
